# Where electrons stop spreading on a tree

A site of a simple cubic impurity band has six neighbours. Arriving from one leaves $K=5$ onward, so a tree with branching number $K$ serves here as its loop-free proxy. Sites have independent energies $e_i$, uniform on $(-W/2,W/2)$, and neighbours are coupled by a hopping $t>0$. We work at $E=0$ and write

$$\omega=\frac{W}{2t},\qquad \Lambda=\ln\omega .$$

The results to be derived are:

1. Without real self-energies, the threshold is $W_0=2eKt\ln(W_0/2t)$.
2. With them, at large $K$, it is $W_c\simeq 4Kt\ln(W_c/2t)$.
3. A random regular graph below $W_c$ looks ergodic above a size $N_c$ with $\ln N_c\propto(W_c-W)^{-1/2}$.

Each threshold equation is read at its larger root.

## Common starting point

The cavity Green function $G_i$, with the neighbour towards the root removed, obeys

$$G_i=\frac1{E+i\eta-e_i-t^2\sum_{j=1}^K G_j},\qquad \eta>0 .$$

Write $1/G_i=x_i+i\Gamma_i$. Since $\operatorname{Im}G_j=-\Gamma_j/(x_j^2+\Gamma_j^2)$, small imaginary parts at $\eta\to0$ satisfy

$$\Gamma_i=t^2\sum_j\frac{\Gamma_j}{x_j^2},\qquad x_i=-e_i-t^2\sum_j\frac1{x_j}.$$

Put the same small $\Gamma$ on every site of generation $n$. The root receives

$$\Gamma_0=\Gamma\sum_{\text{paths}}\ \prod_{k=1}^n\frac{t^2}{x_k^2}.$$

Decay with $n$ means localisation; growth means that the localised solution is unstable.

## Route 1: fractional moments and a transfer operator

### Step 1. No real self-energies

Set $x_k=-e_k$.

**Predict:** can we simply average $t^2/e^2$?

No: the integral diverges at $e=0$. Use a fractional power instead. For $0<s\le2$, $(\sum a)^{s/2}\le\sum a^{s/2}$ for positive $a$, so for $s<1$

$$\langle\Gamma_0^{s/2}\rangle\le\Gamma^{s/2}\lambda(s)^n,\qquad
\lambda(s)=K\Big\langle\Big|\frac te\Big|^s\Big\rangle=\frac{K\,\omega^{-s}}{1-s}.$$

One $s$ with $\lambda(s)<1$ proves decay.

**Predict:** which $s$ gives the sharpest condition?

Setting the derivative of $-s\Lambda-\ln(1-s)$ to zero gives $1-s=1/\Lambda$ (for $\Lambda>1$), and

$$\lambda_{\min}=\frac{eK\Lambda}{\omega}.$$

For the converse, Biggins' theorem for branching random walks with independent steps says that the logarithm of the largest path product $\prod|t/e_k|$ grows per generation at the rate $\inf_{s>0}\ln\lambda(s)/s$. This is positive if $\lambda_{\min}>1$. The threshold is therefore $\omega=eK\Lambda$, or

$$\boxed{W_0=2eKt\ln\frac{W_0}{2t}}$$

### Step 2. Keep the real self-energy along the path

Now $x_{k-1}=-e_{k-1}-t^2/x_k-(\text{side branches})$. The density of any $x_j$ is at most $1/W$, because $e_j$ is uniform and independent of the rest. Hence $P(t^2/|x_j|>zW)\le p/z$ with $p=1/(2\omega^2)$, and

$$\Big\langle\min\Big(\frac{t^2}{W|x_j|},1\Big)\Big\rangle\le p\,(1+\ln(1/p)).$$

Summed over fewer than $K$ side branches, this vanishes at large $K$ if $\omega$ grows as $K\ln K$. The side sum divided by $W$ then tends to zero in probability, and we drop it.

Let $b=x/t$. With weight $|b|^{-s}$ for each site passed, the weighted density $f$ of $b$ evolves by

$$(T_sf)(b)=\frac1{2\omega}\int_{|b+1/c|<\omega}\frac{f(c)}{|c|^{s}}\,dc .$$

Let $\mu(s)$ be its growth factor, so that $\lambda(s)=K\mu(s)$.

**Predict:** where is the minimum over $s$ now?

Substitute $u=1/c$. Then $T_s=Q\,|u|^{s-2}R$, where $Q(b,u)$ equals $1/(2\omega)$ for $|b+u|<\omega$ and is symmetric, and $(Rf)(u)=f(1/u)$. The transpose of $R$ is $|u|^{-2}R$, so the transpose of $T_s$ is $|u|^{-s}RQ$. Moving $Q$ to the front leaves the nonzero spectrum unchanged and gives $Q|u|^{-s}R=T_{2-s}$. Thus $\mu(s)=\mu(2-s)$. By Hölder's inequality $\ln\mu$ is convex in $s$, so the minimum lies at $s=1$.

### Step 3. Bound the growth factor at $s=1$

**Lower bound, for $\omega>2$.** Take $f=1$ on $2/\omega<|b|<\omega/2$ and zero elsewhere. For $b$ and $c$ in this set the constraint holds, so $T_1f\ge(2/\omega)\ln(\omega/2)\,f$.

**Upper bound.** Take $f(b)=\min(1,\omega/|b|)$. In the variable $u=1/c$ the integrand is $m(u)=\min(1/|u|,\omega)$, with $\int_0^\omega m\,du=1+2\Lambda$.

- For $|b|\le\omega$, the integral is largest at $b=0$, so $T_1f/f\le(1+2\Lambda)/\omega$.
- For $\omega<|b|<2\omega$, $f\ge1/2$ and the integral is at most $1+\ln(2\omega^2)$, so $T_1f/f\le(1+\ln2+2\Lambda)/\omega$.
- For $|b|\ge2\omega$, $m\le2/|b|$ in the window, so $T_1f/f\le2/\omega$.

Together,

$$\frac{2\Lambda-2\ln2}{\omega}\le\mu(1)\le\frac{2\Lambda+1+\ln2}{\omega}.$$

At large $\omega$, $\mu(1)\simeq2\Lambda/\omega$. Setting $K\mu(1)=1$ gives

$$\boxed{W_c\simeq4Kt\ln\frac{W_c}{2t}}$$

The last factor, $1/|b_1|$ next to the root, has no finite mean at $s=1$. Restricting $b_1$ to a fixed range that avoids zero and infinity removes this divergence, and the range can be chosen to hold $b_1$ with probability as near one as desired.

### Step 4. The size $N_c$

To leading logarithm the operator acts as independent factors with $X=\ln(|x|/t)$ between $-\Lambda$ and $\Lambda$:

$$\lambda(s)=\frac K\omega\int_{-\Lambda}^{\Lambda}e^{(1-s)X}dX .$$

A large sum of heavy-tailed terms is dominated by one term. The tail $F(y)=P(\ln\Gamma>y)$ therefore obeys $F(y)=K\langle F(y-2\ln|t/x|)\rangle$, and $F=e^{-sy/2}$ solves it if $\lambda(s)=1$.

**Predict:** what happens to $s$ just below $W_c$, where $\lambda(1)>1$?

It becomes complex. With $s=1\pm i\sigma$ and $r=2\Lambda K/\omega$,

$$r\,\frac{\sin\sigma\Lambda}{\sigma\Lambda}=1 .$$

The real solution is $e^{-y/2}\sin(\sigma y/2+\varphi)$. It must stay positive between the typical $\ln\Gamma$, where $F$ saturates, and $\Gamma$ of order $t$, where linearisation ends. We match it to zeros near both ends, which makes the range half a period:

$$\ln\frac{t}{\Gamma_{\rm typ}}\simeq\frac{2\pi}{\sigma}.$$

A graph of $N$ sites has level spacing of order $W/N$. Our criterion for ergodicity is that $\Gamma_{\rm typ}$ exceeds this spacing. Hence $\ln N_c\simeq2\pi/\sigma$.

Near $W_c$, expanding the sine gives $\sigma\Lambda\simeq\sqrt{6(r-1)}$. Differentiating $r$ gives $r-1\simeq(1-1/\Lambda_c)(W_c-W)/W_c$, where $\Lambda_c$ is $\Lambda$ at $W_c$. Therefore

$$\boxed{\ln N_c\simeq2\pi\Lambda_c\sqrt{\frac{W_c}{6(1-1/\Lambda_c)(W_c-W)}}}$$

## Route 2: count resonant paths as volumes

Forget moments. Call a path of $n$ steps *resonant* if $\prod t/|x_k|\ge1$. The criterion is whether the mean number $\mathcal N_n$ of resonant paths dies out or grows with $n$.

### Step 1. A simplex

Without real self-energies let $Y_k=\ln(W/2|e_k|)\ge0$. Then $P(Y_k>y)=e^{-y}$, and a path is resonant if $\sum Y_k\ge n\Lambda$. The sum of $n$ such variables has a gamma distribution, so

$$\mathcal N_n=K^ne^{-n\Lambda}\sum_{m=0}^{n-1}\frac{(n\Lambda)^m}{m!}.$$

For $\Lambda>1$ successive terms grow by more than a factor $\Lambda$. The last term, $V_n=(n\Lambda)^{n-1}/(n-1)!$, therefore fixes the exponential rate. It measures the slice $\sum Y_k=n\Lambda$ of the region $Y_k\ge0$, a simplex.

**Predict:** by what factor does $V_n$ grow when one step is added?

$$\frac{V_{n+1}}{V_n}=\Lambda\Big(1+\frac1n\Big)^n\to e\Lambda .$$

So $\mathcal N_n$ grows as $(eK\Lambda/\omega)^n$ up to powers of $n$. The marginal case is $\omega=eK\Lambda$, which is $W_0$ again.

### Step 2. A cube

Keep the real shift $-t^2/x_k$ passed to the next site, and again drop side branches.

**Predict:** does a very small $|x_k|$ still help the path?

Suppose $|x_k|<t/\omega$. The next denominator obeys $x_kx_{k-1}=-t^2(1+e_{k-1}x_k/t^2)$. Taking $x_k$ uniform near zero with density $1/W$, this case has probability $1/\omega^2$. With $v=\omega x_k/t$ and $z=e_{k-1}/(W/2)$ both uniform on $(-1,1)$, the pair contributes a mean amplitude

$$\frac1{\omega^2}\Big\langle\frac1{|1+vz|}\Big\rangle=\frac{\pi^2}{8\omega^2}.$$

Two ordinary steps will contribute $(2\Lambda/\omega)^2$. The ratio of the two, proportional to $1/\Lambda^2$, vanishes at large $\Lambda$, so the small denominators drop out at leading logarithm. For the others the shift is at most $W/2$, so $|x|\le W$, which moves the upper end of $X=\ln(|x|/t)$ by at most $\ln2$. We drop that against $\Lambda$.

Thus each $X_k$ lies in $[-\Lambda,\Lambda]$ with density $e^{X_k}/\omega$. The simplex has become a cube. A path is resonant if $S=\sum X_k\le0$, and

$$\mathcal N_n=\Big(\frac{2\Lambda K}{\omega}\Big)^n\big\langle e^{S};\,S\le0\big\rangle_{\rm uniform}.$$

Under the uniform law $S$ has variance $n\Lambda^2/3$. The local central limit theorem gives

$$\mathcal N_n\simeq\Big(\frac{2\Lambda K}{\omega}\Big)^n\frac1\Lambda\sqrt{\frac{3}{2\pi n}} .$$

The marginal case is $\omega=2\Lambda K$, which is $W_c$. The simplex slice gives $\omega=eK\Lambda$, the cube slice $\omega=2\Lambda K$.

### Step 3. A strip

On a graph of $N$ sites, discard a path when its squared amplitude falls below $1/N$, where it no longer resolves the level spacing. Amplitudes above one leave the linear regime.

**Predict:** what region is left for the partial sums of $X_k$?

A strip of width $\ell=\tfrac12\ln N$. For $\ell\gg\Lambda$ the partial sum diffuses with variance $\Lambda^2/3$ per step, and absorption at both walls costs a factor $\exp[-\pi^2\Lambda^2n/(6\ell^2)]$. The surviving number varies as

$$\exp\Big[n\Big(\ln r-\frac{\pi^2\Lambda^2}{6\ell^2}\Big)\Big],\qquad r=\frac{2\Lambda K}{\omega}.$$

It grows if $\ell>\pi\Lambda/\sqrt{6\ln r}$. Hence $\ln N_c=2\ell_c=2\pi\Lambda/\sqrt{6\ln r}$. Near $W_c$, $\ln r\simeq r-1$, and the boxed form of Route 1 returns.

## Numbers for the impurity-band proxy

Take $K=5$ and an assumed hopping $t=1$ meV. These are results of the model.

| Quantity | Value |
|---|---|
| $W_0$, no real self-energies | 109 meV |
| $W_c$, leading logarithm | 71.5 meV |
| Lower end of the bracket from Step 3 of Route 1 | 50.9 meV |
| Upper end of that bracket | 93.9 meV |

The bracket encloses the largest disorder at which $K\mu(1)=1$ for the path operator. Keeping the real self-energy lowers the leading-logarithm threshold here.

**Try it:** for $(W_c-W)/W_c=0.1$, solve $\sin\theta/\theta=1/r$ with $\theta=\sigma\Lambda$, then use $\ln N_c=2\pi\Lambda/\theta$. You should find $\ln N_c=32.7$, or $N_c$ of order 2 × 10¹⁴ sites.

## What each route assumes

**Both routes** use independent box-distributed energies, $E=0$, equal hoppings and a loop-free neighbourhood, also when the graph is finite. The first threshold drops all real self-energies. The second keeps those along the path, drops the side branches and takes the leading logarithm at large $K$.

**Route 1** assumes a small imaginary part. Its instability proof at $W_0$ needs independent factors; at $W_c$ the same criterion is carried over to correlated ones. For $N_c$ it assumes that one term dominates the tail, that the linear solution vanishes near both ends of its range, and that ergodicity sets in when the typical width exceeds the level spacing.

**Route 2** assumes that growth of the mean number of resonant paths signals delocalisation. For $N_c$ it assumes absorbing walls at squared amplitudes $1/N$ and one, and a strip much wider than a single step.